# Comment: integrated COHP, the energy zero, and the Börnsen–Fähnle covalent energy: a numerical check

```python
# Result under test. Basis overlap S, Hamiltonian H, density matrix P (spin summed).
#   ICOHP_AB = 2 sum_{m in A, n in B} H_mn P_nm ,  ICOOP_AB = same with S.
#   A constant c added to the potential gives ICOHP -> ICOHP + c*ICOOP, whereas
#   Ecov = 2 sum P_nm [H_mn - S_mn (e_m+e_n)/2], e_m = H_mm/S_mm, does not move, and
#   E_band = sum_m e_m q_m + Ecov terms of all orbital pairs, including pairs on the
#   same atom (q = Mulliken gross populations).
#   Ecov does change under on-site orbital mixing; the block form
#   2 tr P_BA [H_AB - (H_AA S_AA^-1 S_AB + S_AB S_BB^-1 H_BB)/2] does not.
# Systems: two-orbital dimer, 1D model crystal, InP diatomic (PBE/def2-SVP). Hartree units.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, dft, scf
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]

def pair(H, S, P, A, B):
    """ICOHP, ICOOP, Ecov, block form for orbital sets A, B (real matrices)."""
    e = np.diag(H)/np.diag(S)
    Hab, Sab, Pab = H[A, B], S[A, B], P[A, B]
    blk = H[A, A] @ np.linalg.solve(S[A, A], Sab) + Sab @ np.linalg.solve(S[B, B], H[B, B])
    return 2*np.array([np.sum(Pab*Hab), np.sum(Pab*Sab),
                       np.sum(Pab*(Hab - Sab*(e[A][:, None] + e[B][None, :])/2)),
                       np.sum(Pab*(Hab - blk/2))])

# ---------- two-orbital dimer: diagonalization against closed forms
al0, be0, s = -0.5, -0.4, 0.4
print(f"dimer: alpha={al0} Ha, beta={be0} Ha, S={s}, sign change at c0={-be0/s:.3f} Ha")
for c in (0.0, 1.5):
    al, be = al0 + c, be0 + c*s
    H = np.array([[al, be], [be, al]]); S = np.array([[1, s], [s, 1.0]])
    w, C = eigh(H, S)
    for nocc in (1, 2):
        r = pair(H, S, 2*C[:, :nocc] @ C[:, :nocc].T, slice(0, 1), slice(1, 2))
        g = 2/(1+s) if nocc == 1 else -4*s/(1-s*s)
        assert np.allclose(r[:3], [g*be, g*s, g*(be0-al0*s)], atol=1e-12)
        if nocc == 1:
            assert abs(r[2] - 2*(w[0]-al)) < 1e-12
        print(f" c={c} Ha, {2*nocc} e: ICOHP={r[0]:.4f} Ha, ICOOP={r[1]:.4f}, Ecov={r[2]:.4f} Ha")

# ---------- 1D model crystal, integrals by quadrature
a, pos, depth, width, expo, Nk = 5.0, [0.0, 2.0], [1.2, 0.8], 1.0, 0.5, 24
dx = 0.02
x = np.arange(-1500, 1501)*dx
V0 = sum(-depth[m]*np.exp(-((x-pos[m]-n*a)/width)**2) for m in (0, 1) for n in range(-9, 10))
Rs = np.arange(-3, 4); i0 = 3
def orb(X):
    f = (2*expo/np.pi)**0.25*np.exp(-expo*(x-X)**2)
    return f, -2*expo*(x-X)*f
def chain(V):
    HR = np.zeros((7, 2, 2)); SR = np.zeros((7, 2, 2))
    for i, R in enumerate(Rs):
        for m in (0, 1):
            for n in (0, 1):
                f, df = orb(pos[m]); g, dg = orb(pos[n] + R*a)
                SR[i, m, n] = np.sum(f*g)*dx
                HR[i, m, n] = np.sum(0.5*df*dg + f*V*g)*dx
    E = np.zeros((Nk, 2)); D = np.zeros((Nk, 2, 7, 2, 2))  # D[k,band,R,m,n] = Re c_m* c_n e^{ikR}
    for j in range(Nk):
        ph = np.exp(2j*np.pi*j*Rs/Nk)
        E[j], C = eigh(np.einsum('r,rmn->mn', ph, HR), np.einsum('r,rmn->mn', ph, SR))
        D[j] = np.real(np.einsum('r,mb,nb->brmn', ph, C.conj(), C))
    P = 2*D[:, 0].mean(axis=0)
    e = np.diag(HR[i0])/np.diag(SR[i0])
    K = HR - SR*(e[:, None] + e[None, :])/2
    bonds = np.array([[2*M[i, 0, 1]*P[i, 0, 1] for M in (HR, SR, K)] for i in (i0, i0-1)])
    q = np.einsum('rmn,rmn->m', SR, P)
    Eb = 2*E[:, 0].mean()
    assert abs(q.sum() - 2) < 1e-10
    assert abs(np.sum(HR*P) - Eb) < 1e-10
    assert abs(e @ q + np.sum(K*P) - Eb) < 1e-10
    return dict(HR=HR, SR=SR, E=E, D=D, P=P, e=e, q=q, b=bonds, Eb=Eb, cov=np.sum(K*P))
vavg = V0[1500:1500+int(round(a/dx))].mean()
assert abs(vavg + sum(depth)*width*np.sqrt(np.pi)/a) < 1e-9
c = -vavg
u, v = chain(V0), chain(V0 - vavg)
assert u['E'][:, 0].max() < u['E'][:, 1].min()
# real-space ring of Nk cells
Hr = np.zeros((2*Nk, 2*Nk)); Sr = np.zeros_like(Hr)
for n in range(Nk):
    for i, R in enumerate(Rs):
        k = (n + R) % Nk
        Hr[2*n:2*n+2, 2*k:2*k+2] = u['HR'][i]; Sr[2*n:2*n+2, 2*k:2*k+2] = u['SR'][i]
w, C = eigh(Hr, Sr); Pr = 2*C[:, :Nk] @ C[:, :Nk].T
assert np.allclose(pair(Hr, Sr, Pr, slice(0, 1), slice(1, 2))[:3], u['b'][0], atol=1e-9)
assert np.allclose(pair(Hr, Sr, Pr, slice(0, 1), slice(2*Nk-1, 2*Nk))[:3], u['b'][1], atol=1e-9)
# shift laws, integrated and energy resolved
assert np.allclose(v['b'][:, 0] - u['b'][:, 0], c*u['b'][:, 1], atol=1e-10)
assert np.allclose(v['b'][:, 2], u['b'][:, 2], atol=1e-10) and abs(v['Eb']-u['Eb']-2*c) < 1e-10
def curve(d, M, Eg):
    G = np.exp(-((Eg[:, None, None] - d['E'][None])/0.03)**2)/(0.03*np.sqrt(np.pi))
    return 4*d[M][i0, 0, 1]*np.einsum('ekb,kb->e', G, d['D'][:, :, i0, 0, 1])/Nk
Eg = np.linspace(-1.5, 1.5, 301)
assert np.allclose(curve(v, 'HR', Eg), curve(u, 'HR', Eg-c) + c*curve(u, 'SR', Eg-c), atol=1e-8)
cstar = -(u['b'][0, 0]-u['b'][1, 0])/(u['b'][0, 1]-u['b'][1, 1])
lo, hi = chain(V0 + cstar - 0.05)['b'], chain(V0 + cstar + 0.05)['b']
assert (lo[0, 0]-lo[1, 0])*(hi[0, 0]-hi[1, 0]) < 0
czero = -u['b'][0, 0]/u['b'][0, 1]
assert abs(chain(V0 + czero)['b'][0, 0]) < 1e-10
print(f"chain: a={a} bohr, sites {pos} bohr, depths {depth} Ha, width {width} bohr, exponent {expo} bohr^-2, Nk={Nk}")
print(f" cell average of V = {vavg:.5f} Ha, so c = {c:.5f} Ha = {c*EV:.3f} eV")
print(f" overlaps: short {u['SR'][i0,0,1]:.5f}, long {u['SR'][i0-1,0,1]:.5f}")
print(f" P_AB: short {u['P'][i0,0,1]:.5f}, long {u['P'][i0-1,0,1]:.5f}; q_A={u['q'][0]:.5f}, q_B={u['q'][1]:.5f}")
ref = []
for name, d in (("well zero", u), ("average zero", v)):
    top = d['E'][:, 0].max(); ref.append(d['b'][:, 0] - top*d['b'][:, 1])
    print(f" [{name}] e_A={d['e'][0]:.5f}, e_B={d['e'][1]:.5f}, H_short={d['HR'][i0,0,1]:.5f}, H_long={d['HR'][i0-1,0,1]:.5f} Ha")
    print(f"   band top={top:.5f}, E_band={d['Eb']:.5f}, sum e q={d['e']@d['q']:.5f}, all Ecov={d['cov']:.5f} Ha")
    for lab, b, t in zip(("short", "long"), d['b'], ref[-1]):
        print(f"   {lab}: ICOHP={b[0]:.5f} Ha, ICOOP={b[1]:.5f}, Ecov={b[2]:.5f} Ha, ICOHP-top*ICOOP={t:.5f} Ha")
assert np.allclose(ref[0], ref[1], atol=1e-10) and abs(ref[0][0]-u['b'][0, 2]) > 1e-3
print(f" short ICOHP {u['b'][0,0]*EV:.3f} -> {v['b'][0,0]*EV:.3f} eV, Ecov {u['b'][0,2]*EV:.3f} eV")
print(f" rank swap at c*={cstar:.5f} Ha, short-bond sign change at c0={czero:.5f} Ha")

# ---------- InP diatomic
def run(atom, spin, sym, occ, ecp, hextra=None, old=None):
    mol = gto.M(atom=atom, unit='Bohr', basis='def2-svp', ecp=ecp, spin=spin, symmetry=sym, verbose=0)
    mf = dft.UKS(mol); mf.xc = 'pbe'; mf.grids.level = 2; mf.chkfile = None
    mf.irrep_nelec = occ; mf.conv_tol = 1e-10; mf.conv_tol_grad = 1e-6; mf.max_cycle = 80
    h = mf.get_hcore() + (0 if hextra is None else hextra)
    mf.get_hcore = lambda *args: h
    if old is not None:
        mf.grids = old.grids; mf._eri = old._eri
    mf.kernel(None if old is None else old.make_rdm1())
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    F = h + np.asarray(mf.get_veff(mol, dm))
    Eb = sum(np.dot(mf.mo_occ[t], mf.mo_energy[t]) for t in (0, 1))
    return mf, F, dm, Eb
TOL = 1e-4  # band-type sums are first order in the SCF residual (orbital gradient 1e-6)
geom, ecp = 'In 0 0 -2.5; P 0 0 2.5', {'In': 'def2-svp'}
occ = {'A1': (10, 10), 'A2': (1, 1), 'B1': (4, 3), 'B2': (4, 3)}
mf, F, dm, Eb = run(geom, 2, 'C2v', occ, ecp)
mol = mf.mol; S = mol.intor('int1e_ovlp'); N = mol.nelectron; nao = len(S)
A, B = [slice(p, q) for p, q in mol.aoslice_by_atom()[:, 2:4]]
Rq, q = 500.0, -0.2*500.0/6
Vq = np.zeros_like(S); Enq = 0.0
for X in Rq*np.vstack([np.eye(3), -np.eye(3)]):
    with mol.with_rinv_origin(X):
        Vq -= q*mol.intor('int1e_rinv')
    Enq += q*np.sum(mol.atom_charges()/np.linalg.norm(mol.atom_coords()-X, axis=1))
c = -6*q/Rq
assert abs(Vq - c*S).max() < 1e-6
mf2, F2, dm2, Eb2 = run(geom, 2, 'C2v', occ, ecp, Vq, mf)
def both(F, dm, T=None):
    T = np.eye(nao) if T is None else T
    Ti = np.linalg.inv(T)
    return sum(pair(T.T@F[t]@T, T.T@S@T, Ti@dm[t]@Ti.T, A, B) for t in (0, 1))
def onsite(F, dm):
    return sum(np.sum(F[t][Z, Z]*dm[t][Z, Z]) for t in (0, 1) for Z in (A, B))
r1, r2 = both(F, dm), both(F2, dm2)
ws, Us = np.linalg.eigh(S); L = Us @ np.diag(ws**-0.5) @ Us.T
l1, l2 = both(F, dm, L)[0], both(F2, dm2, L)[0]
assert abs(mf2.e_tot + Enq - mf.e_tot) < 1e-6 and abs(Eb2 - Eb - c*N) < TOL
assert abs(r2[0]-r1[0] - c*r1[1]) < TOL and abs(r2[0]-r1[0]) > 10*TOL
assert abs(r2[2]-r1[2]) < TOL and abs(r2[3]-r1[3]) < TOL and abs(l2-l1) < TOL
assert abs(onsite(F2, dm2) - onsite(F, dm) - c*(N-r1[1])) < TOL
assert abs(onsite(F, dm) + r1[0] - Eb) < TOL
gross = sum(np.trace(F[t][Z, Z] @ np.linalg.solve(S[Z, Z], (S@dm[t])[Z, Z])) for t in (0, 1) for Z in (A, B))
assert abs(gross + r1[3] - Eb) < TOL
# tilt of the p axes
th = np.pi/4; T = np.eye(nao); pred = 0.0; lab = mol.ao_labels(fmt=False)
for i in range(nao):
    if lab[i][2].endswith('p') and lab[i][3] == 'x':
        k = i + 2; assert lab[k][3] == 'z'
        T[i, i] = T[k, k] = np.cos(th); T[i, k] = np.sin(th); T[k, i] = -np.sin(th)
        O = B if lab[i][0] == 0 else A
        for t in (0, 1):
            pred += 2*(np.cos(th)*np.sin(th))**2*(F[t][i, i]/S[i, i]-F[t][k, k]/S[k, k]) \
                * (dm[t][i, O]@S[O, i] - dm[t][k, O]@S[O, k])
rt = both(F, dm, T)
assert abs(rt[2]-r1[2]-pred) < 1e-6 and abs(pred) > 1e-5
assert np.allclose(rt[[0, 1, 3]], r1[[0, 1, 3]], atol=1e-8)
G = np.eye(nao) + 0.05*np.random.default_rng(1).normal(size=(nao, nao))
G[A, B] = 0; G[B, A] = 0
rg = both(F, dm, G)
assert np.allclose(rg[[0, 1, 3]], r1[[0, 1, 3]], atol=1e-7) and abs(rg[2]-r1[2]) > 1e-4
# total energy against band energy, and the atoms
EH = 0.5*np.sum(mf.get_j(mol, dm[0]+dm[1])*(dm[0]+dm[1]))
_, Exc, vxc = mf._numint.nr_uks(mol, mf.grids, 'pbe', dm)
Evxc = np.sum(np.asarray(vxc)*dm); rest = -EH - Evxc + Exc + mol.energy_nuc()
assert abs(Eb + rest - mf.e_tot) < TOL
aIn = run('In 0 0 0', 1, 'D2h', {'Ag': (4, 4), 'B1g': (1, 1), 'B2g': (1, 1), 'B3g': (1, 1),
          'B1u': (2, 1), 'B2u': (1, 1), 'B3u': (1, 1)}, ecp)
aP = run('P 0 0 0', 3, 'D2h', {'Ag': (3, 3), 'B1u': (2, 1), 'B2u': (2, 1), 'B3u': (2, 1)}, {})
Eat, Ebat = aIn[0].e_tot + aP[0].e_tot, aIn[3] + aP[3]
D = Eat - mf.e_tot; don = onsite(F, dm) - Ebat; drest = rest - (Eat - Ebat)
assert D > 0 and abs(r1[0] + don + drest + D) < TOL
print(f"InP triplet, R=5.0 bohr, UKS PBE/def2-SVP: N={N}, nao={nao}")
print(f" six charges q={q:.4f} e at {Rq} bohr: c={c:.4f} Ha = {c*EV:.3f} eV, max|V-cS|={abs(Vq-c*S).max():.1e} Ha")
print(f" E_tot={mf.e_tot:.6f} Ha; shifted {mf2.e_tot:.6f} + nuclei {Enq:.6f} = {mf2.e_tot+Enq:.6f} Ha")
print(f" E_band {Eb:.4f} -> {Eb2:.4f} Ha; on-site {onsite(F,dm):.4f} -> {onsite(F2,dm2):.4f} Ha")
print(f" ICOOP={r1[1]:.4f}, c*ICOOP={c*r1[1]:.4f} Ha = {c*r1[1]*EV:.3f} eV")
for name, y, z in (("ICOHP", r1[0], r2[0]), ("Ecov", r1[2], r2[2]), ("block", r1[3], r2[3]), ("Loewdin ICOHP", l1, l2)):
    print(f" {name}: {y:.4f} -> {z:.4f} Ha ({y*EV:.3f} -> {z*EV:.3f} eV)")
print(f" p axes tilted 45 deg: Ecov={rt[2]:.5f} Ha, change {rt[2]-r1[2]:.5f} Ha, formula {pred:.5f} Ha")
print(f" random on-site mixing: Ecov={rg[2]:.4f} Ha, ICOHP={rg[0]:.4f} Ha, block={rg[3]:.4f} Ha")
print(f" E_H={EH:.4f}, tr(P vxc)={Evxc:.4f}, E_xc={Exc:.4f}, E_nn={mol.energy_nuc():.4f}, remainder={rest:.4f} Ha")
print(f" atoms: E(In)={aIn[0].e_tot:.6f}, E(P)={aP[0].e_tot:.6f}, band sum={Ebat:.4f} Ha")
print(f" binding D={D:.4f} Ha = {D*EV:.3f} eV")
print(f" -D = ICOHP {r1[0]:.4f} + on-site change {don:.4f} + remainder change {drest:.4f} Ha")
print("ALL CHECKS PASSED")
```

It prints:

```
dimer: alpha=-0.5 Ha, beta=-0.4 Ha, S=0.4, sign change at c0=1.000 Ha
 c=0.0 Ha, 2 e: ICOHP=-0.5714 Ha, ICOOP=0.5714, Ecov=-0.2857 Ha
 c=0.0 Ha, 4 e: ICOHP=0.7619 Ha, ICOOP=-0.7619, Ecov=0.3810 Ha
 c=1.5 Ha, 2 e: ICOHP=0.2857 Ha, ICOOP=0.5714, Ecov=-0.2857 Ha
 c=1.5 Ha, 4 e: ICOHP=-0.3810 Ha, ICOOP=-0.7619, Ecov=0.3810 Ha
chain: a=5.0 bohr, sites [0.0, 2.0] bohr, depths [1.2, 0.8] Ha, width 1.0 bohr, exponent 0.5 bohr^-2, Nk=24
 cell average of V = -0.70898 Ha, so c = 0.70898 Ha = 19.292 eV
 overlaps: short 0.36788, long 0.10540
 P_AB: short 0.54181, long 0.15639; q_A=1.52504, q_B=0.47496
 [well zero] e_A=-0.68138, e_B=-0.43995, H_short=-0.40770, H_long=-0.14094 Ha
   band top=-0.69691, E_band=-1.49122, sum e q=-1.24809, all Ecov=-0.24313 Ha
   short: ICOHP=-0.44179 Ha, ICOOP=0.39864, Ecov=-0.21829 Ha, ICOHP-top*ICOOP=-0.16397 Ha
   long: ICOHP=-0.04408 Ha, ICOOP=0.03297, Ecov=-0.02560 Ha, ICOHP-top*ICOOP=-0.02111 Ha
 [average zero] e_A=0.02761, e_B=0.26903, H_short=-0.14688, H_long=-0.06622 Ha
   band top=0.01207, E_band=-0.07326, sum e q=0.16988, all Ecov=-0.24313 Ha
   short: ICOHP=-0.15916 Ha, ICOOP=0.39864, Ecov=-0.21829 Ha, ICOHP-top*ICOOP=-0.16397 Ha
   long: ICOHP=-0.02071 Ha, ICOOP=0.03297, Ecov=-0.02560 Ha, ICOHP-top*ICOOP=-0.02111 Ha
 short ICOHP -12.022 -> -4.331 eV, Ecov -5.940 eV
 rank swap at c*=1.08759 Ha, short-bond sign change at c0=1.10824 Ha
InP triplet, R=5.0 bohr, UKS PBE/def2-SVP: N=36, nao=44
 six charges q=-16.6667 e at 500.0 bohr: c=0.2000 Ha = 5.442 eV, max|V-cS|=7.7e-10 Ha
 E_tot=-531.174798 Ha; shifted -523.974798 + nuclei -7.200000 = -531.174798 Ha
 E_band -227.7658 -> -220.5658 Ha; on-site -227.7170 -> -220.5995 Ha
 ICOOP=0.4126, c*ICOOP=0.0825 Ha = 2.246 eV
 ICOHP: -0.0489 -> 0.0337 Ha (-1.329 -> 0.916 eV)
 Ecov: -0.0035 -> -0.0035 Ha (-0.095 -> -0.095 eV)
 block: -0.0179 -> -0.0179 Ha (-0.487 -> -0.487 eV)
 Loewdin ICOHP: -0.7577 -> -0.7577 Ha (-20.617 -> -20.617 eV)
 p axes tilted 45 deg: Ecov=-0.01171 Ha, change -0.00822 Ha, formula -0.00822 Ha
 random on-site mixing: Ecov=0.2463 Ha, ICOHP=-0.0489 Ha, block=-0.0179 Ha
 E_H=378.1754, tr(P vxc)=-51.4985, E_xc=-39.7321, E_nn=63.0000, remainder=-303.4090 Ha
 atoms: E(In)=-190.111959, E(P)=-340.987900, band sum=-228.1042 Ha
 binding D=0.0749 Ha = 2.039 eV
 -D = ICOHP -0.0489 + on-site change 0.3873 + remainder change -0.4133 Ha
ALL CHECKS PASSED
```
